**Wrinkles on a ring: bending against tension in three modes**

**The model**

A WS₂ monolayer covers a bubble. Around the bubble lies an annular collar of mean radius R and radial width L, held flat at its inner and outer edges and free between them. The model replaces the collar by a flat strip: x runs radially from 0 to L, and y runs around the ring with period 2πR. Radial wrinkles are then undulations along y.

Let κ be the bending rigidity (an energy) and T the uniform radial tension (a force per length). The sheet is inextensible along y, slopes are small, and bending energy is first counted for curvature along y alone. The height is

ζ(x, y) = sin(πx/L) w(y),

so w is the height on the midline x = L/2. The energy per area, averaged over the strip, is

E = ⟨(κ/2)(∂²ζ/∂y²)² + (T/2)(∂ζ/∂x)²⟩.

The average of sin²(πx/L) over the span is 1/2, and that of the squared derivative of sin(πx/L) is π²/(2L²). Hence E = U/2 with

U = ⟨(κ/2) w″² + (K/2) w²⟩, K = π²T/L²,

where the average now runs along y. The tension acts on w as an elastic foundation of stiffness K per area.

The midline carries a prescribed fractional excess length ε. To second order in the slope,

ε = ⟨w′²⟩/2.

**Three modes, solved**

Keep three neighbouring modes of the ring, with n = N − 1, N, N + 1 and N ≥ 2:

w(y) = Σ aₙ cos(qₙy), qₙ = n/R.

The modes are orthogonal, so each takes a share sₙ = aₙ²qₙ²/4 of the excess length, and

Σ sₙ = ε, U = Σ sₙ (κqₙ² + K/qₙ²).

U is linear in the non-negative shares. Its minimum therefore gives the whole excess length to the mode with the smallest bracket. If mode n takes it all,

Uₙ = ε√(κK) (n²/n₀² + n₀²/n²), n₀ = R(K/κ)^(1/4).

For two modes n and m the difference is

Uₙ − Uₘ = ε√(κK) (n² − m²) [1/n₀² − n₀²/(n²m²)].

The smaller of the two numbers wins if n₀² < nm, and the larger wins if n₀² > nm. The middle mode N is thus selected when

N(N − 1) < n₀² < N(N + 1), or N = floor(1/2 + √(1/4 + n₀²)),

apart from the crossover values. The same inequalities make N win against every other positive integer, so adding the remaining modes of the ring leaves the minimiser unchanged. A constant term in w would cost foundation energy and supply no excess length, so it vanishes.

The wavelength and the midline amplitude, measured from the mean height to a crest, are

λ_N = 2πR/N, A_N = 2R√ε/N = (λ_N/π)√ε.

**The general statement**

On an unbounded line q is continuous. Each wavenumber then costs, per unit of excess length,

κq² + K/q² = 2√(κK) + (√κ q − √K/q)².

The square vanishes at q₀ = (K/κ)^(1/4), which gives

λ₀ = 2π(κ/K)^(1/4), A₀ = (λ₀/π)√ε, U₀ = 2ε√(κK).

Inserting K = π²T/L² yields

λ₀ = 2√(πL) (κ/T)^(1/4).

Here ε and A₀ belong to the midline. At another x both the local amplitude and the square root of the local excess length carry the factor sin(πx/L), so the relation between them holds there too.

The ring agrees with this result exactly when n₀ is an integer. Otherwise λ_N/λ₀ = n₀/N, and the selection rule gives

1 − 1/N ≤ (λ_N/λ₀)² ≤ 1 + 1/N.

The two wavelengths converge as N grows. The relation between amplitude and wavelength is the same for every N.

**Numbers**

The assumed parameters of the model are κ = 10 eV, T = 0.1 N/m, L = 200 nm, R = 500 nm and ε = 0.01. They give K = 2.47 × 10¹³ N/m³ and n₀ = 31.32. The selection rule then gives N = 31.

| n | wavelength (nm) | amplitude (nm) | Uₙ/U₀ |
|---|---|---|---|
| 30 | 104.7 | 3.33 | 1.00372 |
| 31 | 101.3 | 3.23 | 1.00021 |
| 32 | 98.17 | 3.12 | 1.00092 |

The middle row has the lowest energy. The continuous formulas give λ₀ = 100.3 nm and A₀ = 3.19 nm. The selected ring mode has λ_N/λ₀ = 1.010, and its strip-averaged energy is E = 6.29 × 10⁻⁵ J/m².

The largest slope is 2√ε = 0.200. With the in-plane lattice constant of bulk 2H WS₂, 3.153 Å at 300 K (compiled in arXiv:1605.07067), one model wavelength spans 321 lattice constants.

**How tension changes the count**

At a crossover n₀² = N(N ± 1). Since n₀⁴ = π²R⁴T/(κL²), mode N is selected for tensions between

T₋ = κL²N²(N − 1)²/(π²R⁴) and T₊ = κL²N²(N + 1)²/(π²R⁴).

For the assumed κ, L and R these limits are 0.0899 N/m and 0.102 N/m. Within this interval the wavelength on the ring stays fixed, while λ₀ falls continuously as T^(−1/4). Above T₊ the ring gains one wrinkle. At T₊ itself the two neighbouring modes have equal energy and may share the excess length in any proportion.

**Curvature along the span**

Now let the bending energy density be (κ/2)(∇²ζ)², and write p = π/L. The bending cost per unit of excess length becomes

κ(q² + p²)²/q² = κq² + 2κp² + κp⁴/q².

The middle term is the same for all modes. The last term has the form of a foundation energy, so K is replaced by

K + κp⁴ = K(1 + κp²/T).

The continuous wavelength is therefore multiplied by (1 + κp²/T)^(−1/4). For the assumed parameters κp²/T = 0.00395, this factor is 0.99901, and the selected number of wrinkles remains 31.